# Joint Weibull Fitting Across Areas and a Test of Poisson Scaling: test program

```python
"""Joint Weibull fit of breakdown times from several areas, and a test of area scaling.

Result under test: if breakdown spots are Poisson distributed, all areas share one
Weibull slope beta and eta_i = eta_0 * a_i**(-1/beta), a_i = area_i/reference area.
The scaled model (beta, eta_0) is compared with the free model (beta, all eta_i) by
LR = 2*(loglik_free - loglik_scaled), asymptotically chi-square with k-1 degrees.
A power model, lambda_i = eta_i**(-beta) = lambda_0*a_i**theta, gives a directed test
of theta = 1. Arrays: x = ln(time), d = 1 for failure and 0 for survivor, with shape
(number of data sets, number of areas, dies per area); L = ln(a_i). Times in hours.
"""
import numpy as np
from scipy import constants
from scipy.optimize import brentq, minimize, minimize_scalar
from scipy.special import digamma, xlogy
from scipy.stats import chi2, weibull_min


def fit(x, d, L, scaled):
    """Maximum likelihood with one slope; lives scaled by area or free."""
    B, k, n = x.shape
    r = d.sum(axis=2)
    R = r.sum(axis=1)
    S = (d * x).sum(axis=(1, 2))
    area_term = (r * L).sum(axis=1) if scaled else np.zeros(B)
    beta = 1.2 / x.std(axis=2).mean(axis=1)
    if scaled:
        X, offset, count = x.reshape(B, 1, k * n), np.repeat(L, n), R[:, None]
    else:
        X, offset, count = x, 0.0, r
    for _ in range(100):
        y = beta[:, None, None] * X + offset
        top = y.max(axis=2, keepdims=True)
        w = np.exp(y - top)
        W = w.sum(axis=2)
        mean = (w * X).sum(axis=2) / W
        var = (w * X * X).sum(axis=2) / W - mean**2
        score = R / beta + S - (count * mean).sum(axis=1)
        curvature = R / beta**2 + (count * var).sum(axis=1)
        new = np.clip(beta + score / curvature, beta / 2, 2 * beta)
        if np.max(np.abs(new / beta - 1)) < 1e-9:
            break
        beta = new
    else:
        raise RuntimeError("slope iteration did not converge")
    logT = np.log(W) + top[:, :, 0]
    ll = (R * np.log(beta) + (beta - 1) * S + area_term - R
          + (xlogy(count, count) - count * logT).sum(axis=1))
    loglam = np.log(np.maximum(count, 1e-300)) - logT
    return dict(beta=beta, ll=ll, loglam=loglam, se=1 / np.sqrt(curvature))


def fit_power(x, d, L, beta_start):
    """Maximum likelihood with lambda_i = lambda_0 * a_i**theta."""
    r = d.sum(axis=2)
    R = r.sum(axis=1)
    S = (d * x).sum(axis=(1, 2))
    Q = (r * L).sum(axis=1)
    beta, theta = beta_start.copy(), np.ones(len(x))
    LL = L[None, :, None]
    for _ in range(200):
        y = beta[:, None, None] * x + theta[:, None, None] * LL
        top = y.max(axis=(1, 2), keepdims=True)
        w = np.exp(y - top)
        W = w.sum(axis=(1, 2))
        w /= W[:, None, None]
        mx, mL = (w * x).sum(axis=(1, 2)), (w * LL).sum(axis=(1, 2))
        vx = (w * x * x).sum(axis=(1, 2)) - mx**2
        vL = (w * LL * LL).sum(axis=(1, 2)) - mL**2
        c = (w * x * LL).sum(axis=(1, 2)) - mx * mL
        g1, g2 = 1 / beta + S / R - mx, Q / R - mL
        h1 = 1 / beta**2 + vx
        det = h1 * vL - c * c
        db, dt = (vL * g1 - c * g2) / det, (h1 * g2 - c * g1) / det
        size = np.maximum(np.abs(db) / beta, np.abs(dt))
        if size.max() < 1e-9:
            break
        damping = np.minimum(1.0, 0.5 / np.maximum(size, 1e-12))
        beta, theta = beta + damping * db, theta + damping * dt
    else:
        raise RuntimeError("power-law iteration did not converge")
    loglam0 = np.log(R) - np.log(W) - top[:, 0, 0]
    ll = R * np.log(beta) + (beta - 1) * S + theta * Q + R * loglam0 - R
    return dict(beta=beta, theta=theta, ll=ll, loglam0=loglam0)


def draw(rng, B, n, L, beta, eta, t_stop, spread=0.0):
    """Weibull lives with Poisson area scaling and a Gaussian spread of ln life."""
    shape = (B, len(L), n)
    x = np.log(eta) + (np.log(rng.exponential(size=shape)) - L[None, :, None]) / beta
    x += spread * rng.standard_normal(shape)
    return np.minimum(x, np.log(t_stop)), (x <= np.log(t_stop)).astype(float)


def ratios(x, d, L):
    f0, f1 = fit(x, d, L, True), fit(x, d, L, False)
    fp = fit_power(x, d, L, f0["beta"])
    return 2 * (f1["ll"] - f0["ll"]), 2 * (fp["ll"] - f0["ll"]), f0, f1, fp


def direct_loglik(t, d, beta, eta):
    """Log-likelihood straight from library densities and survival functions."""
    eta = np.asarray(eta)[:, None]
    return np.where(d > 0, weibull_min.logpdf(t, beta, scale=eta),
                    weibull_min.logsf(t, beta, scale=eta)).sum()


def direct_max(t, d, a, model):
    def cost(p):
        b = np.exp(p[0])
        if model == "free":
            eta = np.exp(p[1:])
        else:
            theta = p[2] if model == "power" else 1.0
            eta = np.exp(p[1]) * a ** (-theta / b)
        return -direct_loglik(t, d, b, eta)
    p = {"free": np.r_[0.0, np.log(np.median(t, axis=1))],
         "scaled": np.array([0.0, np.log(np.median(t))]),
         "power": np.array([0.0, np.log(np.median(t)), 1.0])}[model]
    for _ in range(3):
        res = minimize(cost, p, method="Nelder-Mead",
                       options=dict(xatol=1e-7, fatol=1e-9, maxiter=4000, maxfev=6000))
        p = res.x
    return -res.fun, np.exp(p[0])


def apparent_ratio(beta_spread):
    """Slope of the free or power fit / intrinsic slope, large complete samples."""
    return brentq(lambda q: 1 / q - digamma(1 + q) - np.euler_gamma
                  - q * beta_spread**2, 0.02, 1.0 + 1e-9)


# Rough typical porous-SiCOH test conditions and round statistical parameters
area = np.array([40.0, 200.0, 1000.0, 5000.0])      # um2
area_ref, n_die, t_stop = 1000.0, 20, 168.0         # um2, dies, h
beta_true, eta_true = 1.5, 20.0                     # slope, h at area_ref
spacing, height, field, accel = 32.0, 100.0, 5.0, 4.0   # nm, nm, MV/cm, cm/MV
temperature, activation = 398.15, 0.7               # K, eV
spacing_sd = 1.0                                    # nm, die to die
a = area / area_ref
L = np.log(a)
k = len(a)
spread = accel * field * spacing_sd / spacing
voltage = field * spacing * 0.1                     # 1 MV/cm = 0.1 V/nm
print(f"spacing {spacing:.0f} nm, height {height:.0f} nm, field {field:.1f} MV/cm, "
      f"bias {voltage:.1f} V")
print(f"acceleration {accel:.1f} cm/MV, T {temperature:.2f} K, Ea {activation:.2f} eV")
print(f"true slope {beta_true}, true life {eta_true} h at {area_ref:.0f} um2, "
      f"stop {t_stop:.0f} h")

# Weakest-link cells approach the area-scaled Weibull law
t_probe = 12.0
target = weibull_min.sf(t_probe, beta_true, scale=eta_true * 5 ** (-1 / beta_true))
cell_error = []
for cells in (1000, 10000):
    p_cell = (t_probe / eta_true) ** beta_true / cells
    cell_error.append(abs((1 - p_cell) ** (5 * cells) - target))
assert cell_error[0] < 5e-3 and abs(cell_error[0] / cell_error[1] - 10) < 0.2
print(f"cell-limit survival error: {cell_error[0]:.2e} (1e3 cells), "
      f"{cell_error[1]:.2e} (1e4)")

rng = np.random.default_rng(20)
big_area = 1e7                                      # um2
for name, sd in (("P: Poisson scaling", 0.0), ("S: 1 nm spacing spread", spread)):
    x, d = draw(rng, 1, n_die, L, beta_true, eta_true, t_stop, sd)
    t = np.maximum(np.round(np.exp(x), 2), 0.01)
    order = np.argsort(t, axis=2, kind="stable")
    t, d = np.take_along_axis(t, order, 2), np.take_along_axis(d, order, 2)
    x = np.log(t)
    print(f"SET {name}; times in h, + = survivor")
    for i in range(k):
        for j in range(0, n_die, 10):
            label = f"{area[i]:5.0f} um2:" if j == 0 else " " * 10
            print(label, " ".join(f"{v:.2f}" if e else f"{v:.0f}+"
                                  for v, e in zip(t[0, i, j:j + 10], d[0, i, j:j + 10])))
    lr, lr_power, f0, f1, fp = ratios(x, d, L)
    lr, lr_power = lr[0], lr_power[0]
    b0, b1, bp = f0["beta"][0], f1["beta"][0], fp["beta"][0]
    theta = fp["theta"][0]
    eta0 = np.exp(-f0["loglam"][0, 0] / b0)
    eta_free = np.exp(-f1["loglam"][0] / b1)
    r = d[0].sum(axis=1)
    R = r.sum()

    # Reduced equations against direct maximization from the definition
    for model, f in (("scaled", f0), ("free", f1), ("power", fp)):
        ll_direct, b_direct = direct_max(t[0], d[0], a, model)
        assert abs(ll_direct - f["ll"][0]) < 1e-5, model
        assert abs(b_direct / f["beta"][0] - 1) < 1e-3, model

    # Standard error against the numerical curvature of the direct profile
    def profile(b):
        return -minimize_scalar(
            lambda q: -direct_loglik(t[0], d[0], b, np.exp(q) * a ** (-1 / b)),
            bracket=(np.log(eta0) - 0.3, np.log(eta0) + 0.3), tol=1e-9).fun
    step = 0.02
    second = (profile(b0 + step) - 2 * profile(b0) + profile(b0 - step)) / step**2
    assert abs(-second * f0["se"][0] ** 2 - 1) < 5e-3

    # Failure shares bracket the likelihood ratio
    def divergence(b):
        share = a * (t[0] ** b).sum(axis=1)
        share /= share.sum()
        return 2 * np.sum(r * np.log(r / R / share))
    low, high = divergence(b0), divergence(b1)
    assert low - 1e-8 <= lr <= high + 1e-8
    assert -1e-8 <= lr_power <= lr + 1e-8
    expected = a * eta0 ** (-b0) * (t[0] ** b0).sum(axis=1)
    assert abs(expected.sum() - R) < 1e-6

    # Power transformation of the time axis leaves the ratio unchanged
    lr_changed = ratios(0.7 + 1.8 * x, d, L)[0][0]
    assert abs(lr_changed - lr) < 1e-7

    separate = fit(x.reshape(k, 1, n_die), d.reshape(k, 1, n_die), np.zeros(1), False)
    lr_slope = 2 * (separate["ll"].sum() - f1["ll"][0])
    assert lr_slope > -1e-8

    # Parametric bootstrap under the scaled model
    xb, db = draw(rng, 4000, n_die, L, b0, eta0, t_stop)
    lrb, lrpb, fb0, fb1, _ = ratios(xb, db, L)
    p_boot = (1 + np.sum(lrb >= lr)) / (len(lrb) + 1)
    p_boot_power = (1 + np.sum(lrpb >= lr_power)) / (len(lrpb) + 1)
    assert abs(fb0["beta"].std() / f0["se"][0] - 1) < 0.3

    for i in range(k):
        print(f"{area[i]:5.0f} um2: failed {r[i]:.0f}, expected {expected[i]:.2f}, "
              f"life free {eta_free[i]:.2f} h, scaled {eta0 * a[i] ** (-1 / b0):.2f} h")
    print(f"scaled: slope {b0:.3f} +- {f0['se'][0]:.3f}, life {eta0:.2f} h "
          f"= {eta0 * 3600:.3g} s, lnL {f0['ll'][0]:.3f}")
    print(f"free: slope {b1:.3f} +- {f1['se'][0]:.3f}, lnL {f1['ll'][0]:.3f}")
    print(f"LR {lr:.3f} (bounds {low:.3f}, {high:.3f}), p chi2 {chi2.sf(lr, k - 1):.4f}, "
          f"bootstrap {p_boot:.4f}")
    print(f"power: theta {theta:.3f}, slope {bp:.3f}, LR {lr_power:.3f}, "
          f"p chi2 {chi2.sf(lr_power, 1):.4f}, bootstrap {p_boot_power:.4f}")
    print(f"common-slope test: LR {lr_slope:.3f}, p chi2 "
          f"{chi2.sf(max(lr_slope, 0), k - 1):.4f}")
    ratio_big = big_area / area_ref
    life_power = np.exp(-fp["loglam0"][0] / bp) * ratio_big ** (-theta / bp)
    print(f"life at 1e7 um2: scaled {eta0 * ratio_big ** (-1 / b0):.4f} h, "
          f"power {life_power:.4f} h")

# Large-sample null distribution, complete samples of 100 per area
xw, dw = draw(rng, 2000, 100, L, beta_true, eta_true, np.inf)
lrw, lrpw = ratios(xw, dw, L)[:2]
size_w = np.mean(lrw > chi2.ppf(0.95, k - 1))
assert abs(lrw.mean() - (k - 1)) < 0.3 and abs(size_w - 0.05) < 0.022
assert abs(lrpw.mean() - 1) < 0.17
print(f"null, 100 dies/area: mean LR {lrw.mean():.3f}, chi2 5% test rejects {size_w:.4f}")

# Null distribution and power for the actual design
xn, dn = draw(rng, 5000, n_die, L, beta_true, eta_true, t_stop)
lrn, lrpn = ratios(xn, dn, L)[:2]
crit, crit_power = np.quantile(lrn, 0.95), np.quantile(lrpn, 0.95)
print(f"null, 20 dies/area: mean LR {lrn.mean():.3f}, chi2 5% test rejects "
      f"{np.mean(lrn > chi2.ppf(0.95, k - 1)):.4f}")
power_all, power_directed = [], []
for sd_nm in (0.5, 1.0, 1.5):
    s = accel * field * sd_nm / spacing
    xs, ds = draw(rng, 2000, n_die, L, beta_true, eta_true, t_stop, s)
    ls, lps = ratios(xs, ds, L)[:2]
    power_all.append(np.mean(ls > crit))
    power_directed.append(np.mean(lps > crit_power))
    print(f"spacing sd {sd_nm} nm: ln-life sd {s:.3f}, theta {apparent_ratio(beta_true * s):.3f}"
          f", power {power_all[-1]:.3f} (3 df), {power_directed[-1]:.3f} (1 df)")
assert power_all[0] < power_all[1] < power_all[2]
assert power_directed[1] > power_all[1]

# Apparent slope with die-to-die spread: large sample against the digamma equation
xl, dl = draw(rng, 1, 20000, L, beta_true, eta_true, np.inf, spread)
_, _, _, fl1, flp = ratios(xl, dl, L)
theta_theory = apparent_ratio(beta_true * spread)
life_slope = np.polyfit(L, -fl1["loglam"][0] / fl1["beta"][0], 1)[0]
assert abs(flp["theta"][0] - theta_theory) < 0.02
assert abs(fl1["beta"][0] / beta_true - theta_theory) < 0.02
assert abs(life_slope + 1 / beta_true) < 0.02
print(f"1 nm spread, 20000 dies/area: theta {flp['theta'][0]:.4f}, theory "
      f"{theta_theory:.4f}, dln(life)/dln(area) {life_slope:.4f}")

# Other neglected effects, as shifts or spreads of ln life
kB_eV = constants.k / constants.e
shift_T = activation / (kB_eV * temperature**2)     # for 1 K
end_area = 2.0                                      # um2 of comb ends per structure
shift_end = np.log(1 + end_area / area[0]) / beta_true
leak_density, line_resistance = 1e-4, 1e6           # A/cm2, ohm: assumed values
drop = leak_density * area[-1] * 1e-8 * line_resistance
shift_drop = accel * drop / (spacing * 0.1)
shift_curve = accel * field * (spacing_sd / spacing) ** 2
segment_length = 50.0                               # nm, length of independent spacing blocks
segments = int(round(area[0] / (height * 1e-3) / (segment_length * 1e-3)))
hazard_cv = np.sqrt(np.expm1((beta_true * spread) ** 2) / segments)
sample = np.array([np.exp(beta_true * spread * rng.standard_normal(segments)).mean()
                   for _ in range(600)])
assert abs(sample.std() / sample.mean() / hazard_cv - 1) < 0.2
print(f"ln-life shifts: 1 K offset {shift_T:.4f}, {end_area:.0f} um2 comb ends at nominal field {shift_end:.4f}")
print(f"line drop {drop * 1e3:.2f} mV (1e-4 A/cm2, 1 Mohm): ln-life shift {shift_drop:.4f}")
print(f"second-order field term at 1 nm: {shift_curve:.4f}")
print(f"spacing roughness 1 nm, {segments} independent blocks of 50 nm: ln-life sd "
      f"{hazard_cv / beta_true:.4f}")
print(f"sampling error of ln life, 20 failures: {1 / (beta_true * np.sqrt(n_die)):.4f}")
print("PASS")
```

It prints:

```
spacing 32 nm, height 100 nm, field 5.0 MV/cm, bias 16.0 V
acceleration 4.0 cm/MV, T 398.15 K, Ea 0.70 eV
true slope 1.5, true life 20.0 h at 1000 um2, stop 168 h
cell-limit survival error: 5.29e-05 (1e3 cells), 5.29e-06 (1e4)
SET P: Poisson scaling; times in h, + = survivor
   40 um2: 4.81 28.83 33.45 35.85 39.89 44.74 48.72 59.31 61.29 80.24
           112.26 122.02 129.12 137.03 137.93 140.55 150.95 152.64 168+ 168+
  200 um2: 10.55 19.34 21.86 23.32 24.26 29.78 34.85 38.20 43.33 47.14
           54.61 75.60 80.60 82.66 93.18 106.53 106.84 111.91 114.92 153.55
 1000 um2: 2.27 3.13 4.39 4.51 5.43 6.48 7.76 8.08 10.44 12.13
           12.24 17.03 17.67 17.80 18.18 18.76 22.51 27.91 32.63 38.16
 5000 um2: 0.15 1.30 1.39 1.85 1.89 1.93 3.52 3.85 4.24 4.68
           4.91 5.16 5.94 6.78 7.48 7.90 10.50 10.53 11.91 16.01
   40 um2: failed 18, expected 10.42, life free 107.73 h, scaled 155.11 h
  200 um2: failed 20, expected 30.18, life free 69.72 h, scaled 52.83 h
 1000 um2: failed 20, expected 16.69, life free 15.98 h, scaled 17.99 h
 5000 um2: failed 20, expected 20.70, life free 6.29 h, scaled 6.13 h
scaled: slope 1.494 +- 0.084, life 17.99 h = 6.48e+04 s, lnL -328.368
free: slope 1.506 +- 0.137, lnL -323.835
LR 9.067 (bounds 9.060, 9.087), p chi2 0.0284, bootstrap 0.0375
power: theta 0.898, slope 1.401, LR 0.942, p chi2 0.3317, bootstrap 0.3449
common-slope test: LR 0.732, p chi2 0.8656
life at 1e7 um2: scaled 0.0379 h, power 0.0492 h
SET S: 1 nm spacing spread; times in h, + = survivor
   40 um2: 13.21 31.80 52.22 57.84 76.72 85.13 105.36 122.63 127.37 168+
           168+ 168+ 168+ 168+ 168+ 168+ 168+ 168+ 168+ 168+
  200 um2: 7.40 11.96 12.46 13.13 29.87 31.04 31.77 33.95 37.02 38.61
           44.86 46.62 51.43 51.47 72.09 74.16 79.25 82.56 101.79 168+
 1000 um2: 0.68 1.68 3.90 5.16 5.22 6.89 7.02 7.48 8.13 9.08
           16.49 16.97 19.53 20.28 21.87 22.99 26.16 30.08 31.56 93.03
 5000 um2: 0.48 0.50 0.59 1.05 1.21 1.31 1.35 1.89 2.06 3.71
           3.84 3.85 4.54 5.70 9.51 9.99 14.26 16.36 17.53 25.35
   40 um2: failed 9, expected 7.80, life free 267.61 h, scaled 278.27 h
  200 um2: failed 19, expected 13.35, life free 54.37 h, scaled 74.68 h
 1000 um2: failed 20, expected 19.34, life free 18.27 h, scaled 20.04 h
 5000 um2: failed 20, expected 27.52, life free 6.49 h, scaled 5.38 h
scaled: slope 1.224 +- 0.087, life 20.04 h = 7.21e+04 s, lnL -291.631
free: slope 1.071 +- 0.101, lnL -288.275
LR 6.712 (bounds 4.585, 9.944), p chi2 0.0817, bootstrap 0.1030
power: theta 0.795, slope 1.075, LR 5.228, p chi2 0.0222, bootstrap 0.0310
common-slope test: LR 2.973, p chi2 0.3958
life at 1e7 um2: scaled 0.0108 h, power 0.0216 h
null, 100 dies/area: mean LR 3.035, chi2 5% test rejects 0.0525
null, 20 dies/area: mean LR 3.201, chi2 5% test rejects 0.0650
spacing sd 0.5 nm: ln-life sd 0.312, theta 0.891, power 0.122 (3 df), 0.141 (1 df)
spacing sd 1.0 nm: ln-life sd 0.625, theta 0.707, power 0.615 (3 df), 0.730 (1 df)
spacing sd 1.5 nm: ln-life sd 0.938, theta 0.562, power 0.942 (3 df), 0.972 (1 df)
1 nm spread, 20000 dies/area: theta 0.7087, theory 0.7075, dln(life)/dln(area) -0.6670
ln-life shifts: 1 K offset 0.0512, 2 um2 comb ends at nominal field 0.0325
line drop 5.00 mV (1e-4 A/cm2, 1 Mohm): ln-life shift 0.0062
second-order field term at 1 nm: 0.0195
spacing roughness 1 nm, 8000 independent blocks of 50 nm: ln-life sd 0.0088
sampling error of ln life, 20 failures: 0.1491
PASS
```
